# Crystalline binary-collision transport with simultaneous encounters and thermal displacements: verification in Python

```python
"""Crystalline binary-collision transport of an ion in a diamond lattice.

Result under test: an encounter with a group of targets at nearly equal depth,
  E_after = E - sum(T_i),  direction along P - sum(q_i),
conserves energy, agrees with Newtonian dynamics at small angles, and commutes
with every space-group operation x -> g x + t of the diamond lattice.
Symbols: P ion momentum, q_i binary impulse given to target i,
T_i = q_i^2/(2 M2) recoil energy, M1 and M2 ion and target masses.
Units: energy eV, length angstrom, mass u, momentum sqrt(u eV).
Lattice sites are integer triples in units of a quarter lattice parameter.
"""
from itertools import permutations, product
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.special import ndtri

Z1, Z2, M1, M2 = 5, 14, 11.0, 28.0
REDUCED = M1 * M2 / (M1 + M2)
A = sc.physical_constants["lattice parameter of silicon"][0] * 1e10
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
RYDBERG = sc.physical_constants["Rydberg constant times hc in eV"][0]
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
SCREEN = 0.8854 * BOHR / (Z1**0.23 + Z2**0.23)
WEIGHT = np.array([0.1818, 0.5099, 0.2802, 0.02817])
DECAY = np.array([3.2, 0.9423, 0.4029, 0.2016]) / SCREEN
# Lindhard-Scharff stopping: dE/ds = -STOP * sqrt(E)
STOP = (8 / A**3 * 8 * np.pi * COULOMB * BOHR * Z1**(7 / 6) * Z2
        / (Z1**(2 / 3) + Z2**(2 / 3))**1.5
        / np.sqrt(M1 * sc.atomic_mass / sc.m_e * RYDBERG))
SIGMA = 0.08       # one-dimensional rms thermal displacement
P_MAX = 2.5        # largest impact parameter
Z_MAX = 3.5        # largest forward search distance
WINDOW = 0.5       # depth window of a simultaneous group
MARGIN = 0.5       # allowance for displacement in the coarse search
E_CUT = 50.0
SLOTS = 16         # storage for the sites of the previous group

FCC = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
BASIS = np.array(FCC + [(i + 1, j + 1, k + 1) for i, j, k in FCC])
CELLS = np.array(list(product((-1, 0, 1), repeat=3)))
OFFSETS = (4 * CELLS[:, None, :] + BASIS[None, :, :]).reshape(-1, 3)
N_NODE = 32
NODES = np.cos((2 * np.arange(1, N_NODE + 1) - 1) * np.pi / (4 * N_NODE))


def norm(v):
    return np.sqrt(np.sum(v * v, axis=-1))


def potential(r):
    """ZBL universal potential and its radial derivative."""
    terms = WEIGHT * np.exp(-r[..., None] * DECAY)
    phi = terms.sum(-1)
    slope = -(terms * DECAY).sum(-1)
    strength = Z1 * Z2 * COULOMB
    return strength * phi / r, strength * (slope / r - phi / r**2)


def cm_angle(energy, impact):
    """Centre-of-mass scattering angle by Gauss-Chebyshev quadrature."""
    ec = energy * M2 / (M1 + M2)
    b = np.maximum(impact, 1e-6)
    r = b.copy()
    for _ in range(32):     # concave increasing function: monotone Newton
        v, dv = potential(r)
        r = r - (1 - v / ec - (b / r)**2) / (-dv / ec + 2 * b**2 / r**3)
    v = potential(r[:, None] / NODES)[0]
    g = 1 - v / ec[:, None] - (b[:, None] * NODES / r[:, None])**2
    return np.pi * (1 - b / r * np.mean(np.sqrt((1 - NODES**2) / g), axis=1))


def collide(mom, ion, perp, impact):
    """Group encounter; ion[k] tells which ion meets target k."""
    size = len(mom)
    p = norm(mom)
    energy = p**2 / (2 * M1)
    theta = cm_angle(energy[ion], impact)
    scale = REDUCED * p[ion] / M1
    unit = perp / np.maximum(impact, 1e-12)[:, None]
    q = ((scale * (1 - np.cos(theta)))[:, None] * (mom / p[:, None])[ion]
         + (scale * np.sin(theta))[:, None] * unit)
    recoil = np.sum(q * q, axis=1) / (2 * M2)
    total = np.stack([np.bincount(ion, q[:, c], minlength=size)
                      for c in range(3)], axis=1)
    after = energy - np.bincount(ion, recoil, minlength=size)
    assert np.all(after > 0)
    out = mom - total
    out = out * (np.sqrt(2 * M1 * after) / norm(out))[:, None]
    return out, recoil, q


def pack(site):
    s = site.astype(np.int64) + 2**20
    return (s[:, 0] << 42) | (s[:, 1] << 21) | s[:, 2]


def gaussian(site, history):
    """Unit normal triple fixed by lattice site and history number."""
    base = (pack(site).astype(np.uint64) * np.uint64(0x9E3779B97F4A7C15)
            + history.astype(np.uint64) * np.uint64(0xD1342543DE82EF95))
    cols = []
    for salt in (0x632BE59BD9B4E019, 0x2545F4914F6CDD1D, 0x5851F42D4C957F2D):
        h = base + np.uint64(salt)
        h = (h ^ (h >> np.uint64(30))) * np.uint64(0xBF58476D1CE4E5B9)
        h = (h ^ (h >> np.uint64(27))) * np.uint64(0x94D049BB133111EB)
        h = h ^ (h >> np.uint64(31))
        cols.append(ndtri(((h >> np.uint64(11)).astype(float) + 0.5) / 2.0**53))
    return np.stack(cols, axis=1)


def thermal(site, history):
    return SIGMA * gaussian(site, history)


def static(site, history):
    return np.zeros(site.shape)


def encounter(pos, mom, last, history, displace, first_only=False):
    """Search, fly, lose electronic energy, collide with the group."""
    size = len(pos)
    direction = mom / norm(mom)[:, None]
    cell = np.floor(pos / A).astype(np.int64)
    rel = OFFSETS * (A / 4) + (cell * A - pos)[:, None, :]
    along = np.einsum("ijk,ik->ij", rel, direction)
    off2 = np.einsum("ijk,ijk->ij", rel, rel) - along**2
    near = ((along > -MARGIN) & (along < Z_MAX + MARGIN)
            & (off2 < (P_MAX + MARGIN)**2))
    ion, col = np.nonzero(near)
    site = 4 * cell[ion] + OFFSETS[col]
    rel = rel[ion, col] + displace(site, history[ion])
    along = np.sum(rel * direction[ion], axis=1)
    perp = rel - along[:, None] * direction[ion]
    impact = norm(perp)
    key = pack(site)
    seen = (key[:, None] == last[ion]).any(axis=1)
    good = (along > 0) & (along < Z_MAX) & (impact < P_MAX) & ~seen
    first = np.full(size, np.inf)
    np.minimum.at(first, ion[good], along[good])
    good &= along <= first[ion] + (0.0 if first_only else WINDOW)
    ion, site, along, perp, impact, key = (
        x[good] for x in (ion, site, along, perp, impact, key))
    rank = np.arange(len(ion)) - np.searchsorted(ion, ion)
    if first_only:
        one = rank == 0
        ion, site, along, perp, impact, key, rank = (
            x[one] for x in (ion, site, along, perp, impact, key, rank))
    assert np.all(rank < SLOTS)
    count = np.bincount(ion, minlength=size)
    flight = np.where(count > 0, np.bincount(ion, along, minlength=size)
                      / np.maximum(count, 1), Z_MAX)
    root = norm(mom) / np.sqrt(2 * M1)
    root_new = root - STOP * flight / 2
    electronic = STOP * flight * (root + root_new) / 2
    pos = pos + flight[:, None] * direction
    mom = mom * (root_new / root)[:, None]
    mom, recoil, _ = collide(mom, ion, perp, impact)
    last = np.full((size, SLOTS), -1, dtype=np.int64)
    last[ion, rank] = key
    return pos, mom, last, electronic, ion, site, recoil


def fresh(size):
    return np.full((size, SLOTS), -1, dtype=np.int64)


def newton(energy, offsets):
    """Ion passing free atoms at (0, offset): recoil energies, ion momentum."""
    n = len(offsets) + 1
    mass = np.array([M1] + [M2] * (n - 1))[:, None]
    r = np.zeros((n, 2))
    v = np.zeros((n, 2))
    r[0, 0] = -8.0
    r[1:, 1] = offsets
    speed = np.sqrt(2 * energy / M1)
    v[0, 0] = speed

    def rhs(t, y):
        x = y[:2 * n].reshape(n, 2)
        sep = x[1:] - x[0]
        d = norm(sep)
        f = (-potential(d)[1] / d)[:, None] * sep
        force = np.vstack([-f.sum(0), f])
        return np.concatenate([y[2 * n:], (force / mass).ravel()])

    sol = solve_ivp(rhs, (0, 16 / speed), np.concatenate([r.ravel(), v.ravel()]),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    v = sol.y[2 * n:, -1].reshape(n, 2)
    return M2 * np.sum(v[1:]**2, axis=1) / 2, M1 * v[0]


def rule(energy, offsets):
    """The same passage treated by the group rule."""
    mom = np.array([[np.sqrt(2 * M1 * energy), 0.0, 0.0]])
    b = np.array(offsets, dtype=float)
    perp = np.stack([0 * b, b, 0 * b], axis=1)
    out, recoil, q = collide(mom, np.zeros(len(b), dtype=int), perp, abs(b))
    return mom[0], out[0], recoil, q


print(f"lattice parameter = {A:.4f} angstrom; screening length = {SCREEN:.4f} angstrom")
print(f"masses = {M1:.0f} and {M2:.0f} u; thermal sigma = {SIGMA:.2f} angstrom")
print(f"p_max, zeta_max, window = {P_MAX}, {Z_MAX}, {WINDOW} angstrom")
print(f"stopping coefficient k = {STOP:.5f} eV^(1/2)/angstrom; cutoff = {E_CUT:.0f} eV")

# Binary scattering against Newtonian trajectories
for b in (0.1, 0.5, 1.2):
    p_in, p_out, t_rule, q = rule(1000.0, [b])
    t_md, p_md = newton(1000.0, [b])
    assert abs(t_rule[0] / t_md[0] - 1) < 2e-3
    assert norm(p_out[:2] - p_md) < 2e-3 * norm(p_in)
    assert abs(norm(p_in - q[0])**2 - norm(p_out)**2) < 1e-9 * norm(p_in)**2
    print(f"one atom, 1 keV, p = {b} angstrom: recoil = {t_rule[0]:.4f} eV,"
          f" Newton {t_md[0]:.4f} eV")

# Two atoms met at once: group rule and plain impulse subtraction
errors = []
for energy in (1000.0, 10000.0):
    p_in, p_out, t_rule, q = rule(energy, [1.2, -1.2])
    t_md, _ = newton(energy, [1.2, -1.2])
    loss, loss_md = t_rule.sum(), t_md.sum()
    plain = energy - norm(p_in - q.sum(0))**2 / (2 * M1)
    errors.append(abs(loss / loss_md - 1))
    assert abs((loss - plain) - q[0] @ q[1] / M1) < 1e-8 * energy
    assert abs(plain / loss / (1 + M2 / M1) - 1) < 0.01
    defect = (p_out + q.sum(0) - p_in)[0]
    assert abs(defect / (-(q[0] @ q[1]) / norm(p_in)) - 1) < 0.02
    print(f"pair at +-1.2 angstrom, {energy / 1000:.0f} keV: group loss = {loss:.5f} eV,"
          f" Newton {loss_md:.5f} eV")
    print(f"  plain subtraction loss = {plain:.5f} eV, ratio to group = {plain / loss:.3f}")
    print(f"  relative momentum defect of group rule = {defect / norm(p_in):.2e}")
assert errors[0] < 0.15 and errors[1] < 0.03 and errors[1] < errors[0] / 2
print(f"relative error of group loss at 1 and 10 keV = {errors[0]:.4f}, {errors[1]:.4f}")
print(f"1 + M2/M1 = {1 + M2 / M1:.3f}")
_, p_out, _, _ = rule(10000.0, [1.2, -1.6])
_, p_md = newton(10000.0, [1.2, -1.6])
assert abs(p_out[1] / p_md[1] - 1) < 0.05
print(f"unequal pair 1.2/1.6 angstrom, 10 keV: deflection = {1e3 * p_out[1] / p_out[0]:.4f} mrad,"
      f" Newton {1e3 * p_md[1] / p_md[0]:.4f} mrad")

# Statistics of the hashed displacement field
axis = np.arange(34)
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
u = gaussian(grid, np.full(len(grid), 7))
m = len(u)
cov = u.T @ u / m
assert np.all(abs(u.mean(0)) < 5 / np.sqrt(m))
assert np.all(abs(cov - np.eye(3)) < 5 * np.sqrt(2 / m))
assert np.all(abs(np.mean(u**4, axis=0) - 3) < 5 * np.sqrt(96 / m))
assert np.all(abs(np.mean(u[1:] * u[:-1], axis=0)) < 5 / np.sqrt(m))
print(f"displacement samples = {m}; largest covariance error / sigma^2 = {abs(cov - np.eye(3)).max():.4f}")

# Equivariance under the 48 operations, with a wrong set as control
rng = np.random.default_rng(20)


def symmetry_error(with_shift, sigma, states=20, steps=5):
    ops, shifts = [], []
    for perm in permutations(range(3)):
        for signs in product((1, -1), repeat=3):
            g = np.zeros((3, 3), dtype=np.int64)
            g[np.arange(3), perm] = signs
            ops.append(g)
            odd = int(np.prod(signs)) == -1
            shifts.append([1, 1, 1] if odd and with_shift else [0, 0, 0])
    ops, shifts = np.array(ops), np.array(shifts)
    x = rng.uniform(0, A, (states, 3))
    d = rng.normal(size=(states, 3))
    p = d / norm(d)[:, None] * np.sqrt(2 * M1 * 2000.0)
    t = shifts[:, None, :] * (A / 4)
    pos = (np.einsum("gab,kb->gka", ops, x) + t).reshape(-1, 3)
    mom = np.einsum("gab,kb->gka", ops, p).reshape(-1, 3)

    def rotated_field(site, history):
        g, k = history // states, history % states
        original = np.einsum("nba,nb->na", ops[g], site - shifts[g])
        return np.einsum("nab,nb->na", ops[g], sigma * gaussian(original, k))

    last, ids = fresh(len(pos)), np.arange(len(pos))
    for _ in range(steps):
        pos, mom, last = encounter(pos, mom, last, ids, rotated_field)[:3]
    back_x = np.einsum("gba,gkb->gka", ops, pos.reshape(-1, states, 3) - t)
    back_p = np.einsum("gba,gkb->gka", ops, mom.reshape(-1, states, 3))
    return (len(ops), abs(back_x - back_x[0]).max(),
            abs(back_p - back_p[0]).max() / norm(p[0]))


n_ops, err_x, err_p = symmetry_error(True, SIGMA)
_, wrong_x, _ = symmetry_error(False, 0.0)
assert n_ops == 48 and err_x < 1e-6 and err_p < 1e-6
assert wrong_x > 0.1
print(f"operations = {n_ops}; after 5 encounters position error = {err_x:.1e} angstrom,"
      f" relative momentum error = {err_p:.1e}")
print(f"control without fractional shift: position error = {wrong_x:.2f} angstrom")

# The [110] channel: lost targets, mirror symmetry, thermal scattering
AXIS = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
SIDE = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)


def channel(size, steps, displace, first_only=False):
    start = -A / (4 * np.sqrt(2)) * AXIS + np.array([0, 0, 0.625 * A])
    pos = np.tile(start, (size, 1))
    mom = np.tile(np.sqrt(2 * M1 * 5000.0) * AXIS, (size, 1))
    last, ids = fresh(size), np.arange(size)
    met, side_energy = set(), []
    for _ in range(steps):
        pos, mom, last, _, _, site, _ = encounter(
            pos, mom, last, ids, displace, first_only)
        if size == 1:
            met.update(tuple(int(c) for c in s) for s in site)
        side_energy.append(np.mean((mom @ SIDE)**2) / (2 * M1))
    inside = sum(0 <= (s[0] + s[1]) // 2 <= 5 for s in met)
    return inside, abs(pos @ SIDE).max(), side_energy


met_group, drift, _ = channel(1, 300, static)
met_first, _, _ = channel(1, 40, static, first_only=True)
assert met_group == 18 and met_first < met_group
assert drift < 1e-6
_, _, side = channel(200, 300, thermal)
assert side[299] > side[19] > 1e-8
print(f"[110] channel, 5 keV, first 6 layers: targets met by groups = {met_group},"
      f" by first-only search = {met_first}")
print(f"static channel, 300 encounters: drift off mirror plane = {drift:.1e} angstrom")
print(f"thermal channel, 200 ions: sideways energy after 20 encounters = {side[19]:.5f} eV,"
      f" after 300 = {side[299]:.5f} eV")

# Complete histories from a uniform internal source along [001]
N_ION, E0 = 2000, 1000.0
start = rng.uniform(0, A, (N_ION, 3))
pos = start.copy()
mom = np.tile([0.0, 0.0, np.sqrt(2 * M1 * E0)], (N_ION, 1))
last, ids = fresh(N_ION), np.arange(N_ION)
nuclear, electronic = np.zeros(N_ION), np.zeros(N_ION)
encounters = multiple = 0
active = ids.copy()
while active.size:
    pos[active], mom[active], last[active], lost, ion, _, recoil = encounter(
        pos[active], mom[active], last[active], active, thermal)
    electronic[active] += lost
    nuclear[active] += np.bincount(ion, recoil, minlength=active.size)
    count = np.bincount(ion, minlength=active.size)
    encounters += int(np.sum(count > 0))
    multiple += int(np.sum(count > 1))
    active = active[norm(mom[active])**2 / (2 * M1) > E_CUT]
final = norm(mom)**2 / (2 * M1)
imbalance = abs(E0 - final - nuclear - electronic).max()
assert imbalance < 1e-8
print(f"histories = {N_ION}; start energy = {E0:.0f} eV along [001]")
print(f"largest energy imbalance of a history = {imbalance:.1e} eV")
print(f"mean energies: nuclear = {nuclear.mean():.2f} eV, electronic = {electronic.mean():.2f} eV,"
      f" left = {final.mean():.2f} eV")
print(f"encounters per ion = {encounters / N_ION:.1f}; fraction with several targets = {multiple / encounters:.3f}")

dx, dy, dz = (pos - start).T
print(f"mean depth = {dz.mean():.1f} +- {dz.std() / np.sqrt(N_ION):.1f} angstrom;"
      f" depth spread = {dz.std():.1f} angstrom")
print(f"lateral rms per axis = {np.sqrt(np.mean(dx**2 + dy**2) / 2):.1f} angstrom")
for label, unit, sample in (("<x>", "angstrom", dx), ("<y>", "angstrom", dy),
                            ("<x^2-y^2>", "angstrom^2", dx**2 - dy**2),
                            ("<xy>", "angstrom^2", dx * dy)):
    error = sample.std() / np.sqrt(N_ION)
    assert abs(sample.mean()) < 4 * error
    print(f"{label} = {sample.mean():.2f} +- {error:.2f} {unit}")
four = np.cos(4 * np.arctan2(dy, dx))
print(f"allowed harmonic <cos 4 phi> = {four.mean():.3f} +- {four.std() / np.sqrt(N_ION):.3f}")
print("all assertions hold")
```

Output:

```
lattice parameter = 5.4310 angstrom; screening length = 0.1427 angstrom
masses = 11 and 28 u; thermal sigma = 0.08 angstrom
p_max, zeta_max, window = 2.5, 3.5, 0.5 angstrom
stopping coefficient k = 0.06495 eV^(1/2)/angstrom; cutoff = 50 eV
one atom, 1 keV, p = 0.1 angstrom: recoil = 635.2113 eV, Newton 635.2113 eV
one atom, 1 keV, p = 0.5 angstrom: recoil = 33.7673 eV, Newton 33.7673 eV
one atom, 1 keV, p = 1.2 angstrom: recoil = 0.3144 eV, Newton 0.3144 eV
pair at +-1.2 angstrom, 1 keV: group loss = 0.62876 eV, Newton 0.67146 eV
  plain subtraction loss = 2.22798 eV, ratio to group = 3.543
  relative momentum defect of group rule = 8.00e-04
pair at +-1.2 angstrom, 10 keV: group loss = 0.06677 eV, Newton 0.06722 eV
  plain subtraction loss = 0.23673 eV, ratio to group = 3.545
  relative momentum defect of group rule = 8.50e-06
relative error of group loss at 1 and 10 keV = 0.0636, 0.0067
1 + M2/M1 = 3.545
unequal pair 1.2/1.6 angstrom, 10 keV: deflection = -1.9583 mrad, Newton -1.9588 mrad
displacement samples = 39304; largest covariance error / sigma^2 = 0.0060
operations = 48; after 5 encounters position error = 1.2e-13 angstrom, relative momentum error = 6.4e-14
control without fractional shift: position error = 4.23 angstrom
[110] channel, 5 keV, first 6 layers: targets met by groups = 18, by first-only search = 17
static channel, 300 encounters: drift off mirror plane = 1.4e-14 angstrom
thermal channel, 200 ions: sideways energy after 20 encounters = 0.00153 eV, after 300 = 0.02485 eV
histories = 2000; start energy = 1000 eV along [001]
largest energy imbalance of a history = 1.1e-11 eV
mean energies: nuclear = 729.54 eV, electronic = 233.32 eV, left = 37.14 eV
encounters per ion = 114.1; fraction with several targets = 0.194
mean depth = 111.5 +- 1.9 angstrom; depth spread = 83.9 angstrom
lateral rms per axis = 30.6 angstrom
<x> = 1.23 +- 0.67 angstrom
<y> = 0.01 +- 0.70 angstrom
<x^2-y^2> = -84.81 +- 61.36 angstrom^2
<xy> = -13.27 +- 33.84 angstrom^2
allowed harmonic <cos 4 phi> = -0.060 +- 0.016
all assertions hold
```
